\section{Macroscopic averaging and the bulk-referenced slab work function}

\paragraph{Conventions.} The surface normal is $z$, pointing from the crystal into the vacuum. The charge density $\rho(z)$ and the electrostatic potential $\phi(z)$ are averages over the surface plane, and $e>0$. The electrostatic energy of an electron is $V=-e\phi$. One-particle levels are measured on the same energy scale as $V$, and the remaining parts of the one-particle potential vanish far from the crystal. The vacuum level is then $V_{\rm vac}$, the value of $V$ far outside, and the work function is $W=V_{\rm vac}-E_F$. Slabs are neutral with two equivalent faces, so that no field exists outside and no average field exists inside. The window average over a length $w$ is
\begin{equation}
\bar g(z)=\frac1w\int_{z-w/2}^{z+w/2}g(z')\,dz' .
\end{equation}

\subsection*{Problem 1: a constant level inside the slab}

An fcc crystal has cube edge $a$ and a (100) surface.
(a) Find the period $d$ of the planar-averaged potential in the bulk-like interior.
(b) Show that a window $w=d$ turns this potential into a constant $V_m$.
(c) Find what remains for a window $w\neq d$.

\paragraph{Solution.} (a) The vector $(a/2,0,a/2)$ is a lattice translation. It moves the crystal by $a/2$ along $z$ and also sideways. The sideways part has no effect on an average over the plane, so $V(z+a/2)=V(z)$. The period is the interlayer spacing $d=a/2$, half the cube edge.

(b) Differentiating the window average with $w=d$ gives
\begin{equation}
\frac{d\bar V}{dz}=\frac{V(z+d/2)-V(z-d/2)}{d}=0 ,
\end{equation}
because the two arguments differ by one period. Hence $\bar V(z)=V_m$, the mean of $V$ over a period, wherever the whole window lies in the periodic region.

(c) Take the harmonic $\cos(2\pi hz/d+\alpha)$ with integer $h\ge1$. Integration over the window gives
\begin{equation}
\overline{\cos\!\left(\frac{2\pi hz}{d}+\alpha\right)}
=\frac{\sin(\pi hw/d)}{\pi hw/d}\,
\cos\!\left(\frac{2\pi hz}{d}+\alpha\right).
\end{equation}
The prefactor vanishes for every $h$ when $w$ is an integer multiple of $d$. For another $w$, any harmonic with non-integer $hw/d$ leaves a ripple. A strained slab therefore needs the period of its own interior as window.

\subsection*{Problem 2: the potential step as a first moment}

Let $z_0$ lie in the region where $\bar V=V_m$, and let $z_1$ lie in the field-free vacuum. Express $D=V_{\rm vac}-V_m$ through the averaged charge $\bar\rho$, and show that the choice of origin does not matter.

\paragraph{Solution.} Window averaging commutes with differentiation, so Poisson's equation keeps its form:
\begin{equation}
\frac{d^2\bar\phi}{dz^2}=-\frac{\bar\rho}{\varepsilon_0}.
\end{equation}
At $z_0$ and at $z_1$ the derivative $\bar\phi'$ is zero. Integration by parts yields
\begin{equation}
\bar\phi(z_1)-\bar\phi(z_0)
=\Big[z\bar\phi'\Big]_{z_0}^{z_1}-\int_{z_0}^{z_1}z\,\bar\phi''\,dz
=\frac1{\varepsilon_0}\int_{z_0}^{z_1}z\,\bar\rho(z)\,dz .
\end{equation}
Multiplication by $-e$ gives the step in electron energy,
\begin{equation}
D=V_{\rm vac}-V_m=-\frac{e}{\varepsilon_0}\int_{z_0}^{z_1}z\,\bar\rho(z)\,dz .
\end{equation}
Moving the origin by $b$ changes the integral by a multiple of
\begin{equation}
\int_{z_0}^{z_1}\bar\rho\,dz=\varepsilon_0\left[\bar\phi'(z_0)-\bar\phi'(z_1)\right]=0 ,
\end{equation}
so $D$ is unchanged. The minus sign means that negative charge placed outside positive charge raises the vacuum level for electrons.

\subsection*{Problem 3: compact layers and a surface dipole}

A half crystal consists of identical layers at $z=0,-d,-2d,\dots$. Each has the planar charge density $f(z)$ about its own plane. It is neutral and symmetric, with finite second moment $Q=\int z^2f\,dz$.
(a) Find $D$.
(b) Evaluate it for point ions surrounded by Gaussian electron clouds.
(c) Add an outward displacement $\delta$ of $n_s$ electrons per surface atom in the outermost layer.

\paragraph{Solution.} (a) The windows of width $d$ attached to successive layers join without gaps. Averaging the sum of layers therefore amounts to folding $f$ with a step of height $1/d$ that ends at $d/2$:
\begin{equation}
\bar\rho(z)=\frac1d\int_{z-d/2}^{\infty}f(u)\,du .
\end{equation}
Exchanging the order of integration in the first moment gives
\begin{equation}
\int z\bar\rho\,dz=\frac1{2d}\int f(u)\left[\left(u+\frac d2\right)^2-z_0^2\right]du
=\frac{Q}{2d}.
\end{equation}
Neutrality removes the constant terms, and symmetry removes the term linear in $u$. Consequently
\begin{equation}
D=-\frac{eQ}{2\varepsilon_0 d}.
\end{equation}
The unaveraged charge of whole layers has zero first moment. Averaging is what makes the moment refer to the mean potential $V_m$.

(b) Let each atom occupy the area $A$ in its layer and the volume $\Omega=Ad$. Species $i$ supplies $n_i$ electrons per atom, whose planar density is a Gaussian of standard deviation $\sigma_i$. Point ions compensate their charge. Then $Q=-(e/A)\sum_i n_i\sigma_i^2$ and
\begin{equation}
D=\frac{e^2}{2\varepsilon_0\Omega}\sum_i n_i\sigma_i^2 .
\end{equation}
The same result follows from the potential itself. One layer contributes
\begin{equation}
V_1(z)=-\frac{e^2}{2\varepsilon_0A}\sum_i n_i\left[F_i(z)-|z|\right],
\end{equation}
\begin{equation}
F_i(z)=z\,{\rm erf}\!\left(\frac{z}{\sqrt2\,\sigma_i}\right)
+\sigma_i\sqrt{\frac2\pi}\,e^{-z^2/2\sigma_i^2}.
\end{equation}
Here $F_i''$ is twice the normalized Gaussian, as Poisson's equation requires. Since $\int(F_i-|z|)\,dz=\sigma_i^2$, the interior mean lies below the vacuum level by the stated $D$.

(c) A symmetric window leaves the first moment of a localized neutral charge unchanged. The displacement adds the moment $-en_s\delta/A$ per unit area, so
\begin{equation}
D=\frac{e^2}{2\varepsilon_0\Omega}\sum_i n_i\sigma_i^2+\frac{e^2n_s\delta}{\varepsilon_0A}.
\end{equation}

\subsection*{Problem 4: the bulk reference}

(a) Express $W$ through the step $D$ and a bulk quantity.
(b) Compare the resulting estimate for a slab of $N$ layers with the one that uses the slab's own Fermi level.
(c) Suppose that a semicore-like $d$ charge has the same frozen, symmetric shape in every layer of slab and bulk. Show that its electrostatic contribution, together with that of the $n_d$ compensating ion charges per atom, may be left out of the reference potential.

\paragraph{Solution.} (a) Deep inside a half crystal the potential equals that of the infinite crystal up to a constant. This constant shifts $E_F$ and $V_m$ together. Their difference is a bulk quantity, and adding and subtracting $V_m$ gives
\begin{equation}
W=(V_{\rm vac}-V_m)_{\rm slab}-(E_F-V_m)_{\rm bulk},
\end{equation}
provided that the slab has the step of the half crystal. The arbitrary zero of energy cancels within each bracket.

(b) Let $D_N$ be the step of the $N$-layer slab and $D_\infty$ its thick-slab limit. Define
\begin{equation}
\Delta_N=(E_F-V_m)_N-(E_F-V_m)_{\rm bulk}.
\end{equation}
The direct and the bulk-referenced estimates satisfy
\begin{equation}
W_N^{\rm dir}=W_N^{\rm ref}-\Delta_N,\qquad
W_N^{\rm ref}-W=D_N-D_\infty .
\end{equation}
The bulk reference removes the oscillation of the slab's Fermi level relative to $V_m$. A thickness dependence of the surface charge remains, through $D_N$.

(c) Let $u(z)$ be the omitted energy contribution of one layer. It vanishes far from the layer, because the omitted charge is neutral and has no dipole. Leaving it out keeps $V_{\rm vac}$ and changes the mean, in slab and bulk alike, to
\begin{equation}
\tilde V_m=V_m-\frac1d\int u(z)\,dz .
\end{equation}
The levels still come from the full one-particle potential, so $E_F$ does not change. Both brackets in $W$ change by $+\frac1d\int u\,dz$, and their difference stays the same. For a Gaussian $d$ charge this common change is
\begin{equation}
\frac1d\int u\,dz=-\frac{e^2n_d\sigma_d^2}{2\varepsilon_0\Omega}.
\end{equation}
If the charge is omitted in one of the two calculations alone, this amount enters $W$ as an error.

\subsection*{Problem 5: the Fermi-level oscillation of a thin slab}

Free electrons with bulk density $n=k_F^3/3\pi^2$ fill a slab of nominal thickness $Nd$. For the level count they are confined by hard walls a distance $L$ apart, with constant potential $V_m$ between them. Choose $L$ so that the non-oscillating part of the count agrees with neutrality at the bulk $k_F$. Then find $\Delta_N$ at zero temperature.

\paragraph{Solution.} Subband $j$ starts at $j^2\epsilon_L$ above $V_m$, with $\epsilon_L=\hbar^2\pi^2/2m_eL^2$. With both spins, a subband filled up to $E_F$ holds $m_e(E_F-V_m-j^2\epsilon_L)/\pi\hbar^2$ electrons per area. Write $E_F-V_m=M^2\epsilon_L$. The areal density is then $\pi S/2L^2$, where
\begin{equation}
S(M)=\sum_{j=1}^{\nu}(M^2-j^2),\qquad M=\nu+\theta,\quad 0\le\theta<1 ,
\end{equation}
and $\nu$ is the number of occupied subbands. Inserting $\sum_{j=1}^{\nu}j^2=\nu(\nu+1)(2\nu+1)/6$ and $\nu=M-\theta$ gives
\begin{equation}
S=\tfrac23M^3-\tfrac12M^2+B,
\end{equation}
\begin{equation}
B=M\left(\theta-\theta^2-\tfrac16\right)+\tfrac16\theta(1-\theta)(1-2\theta).
\end{equation}
At fixed $M$ in the prefactor, both terms of $B$ average to zero over $0\le\theta<1$; $B$ is the oscillating part.

Neutrality demands the areal density $nNd$, that is
\begin{equation}
S=\frac{2L^2nNd}{\pi}=\frac23M_F^3\,\frac{Nd}{L},\qquad M_F=\frac{k_FL}{\pi}.
\end{equation}
This equals $\frac23M_F^3-\frac12M_F^2$ when
\begin{equation}
L=Nd+\frac{3\pi}{4k_F},\qquad M_F=\frac{k_FNd}{\pi}+\frac34 .
\end{equation}
At the bulk Fermi energy the count is thus off by $B(M_F)$. As a function of $M^2$, the count $S$ has slope $\nu$. If no subband edge lies between the bulk and the slab Fermi energy,
\begin{equation}
\Delta_N=-\frac{\hbar^2\pi^2}{2m_eL^2}\,\frac{B(M_F)}{\nu}.
\end{equation}
Since $M_F/\nu\to1$ for thick slabs, $\Delta_N$ oscillates with an envelope proportional to $1/L^2$.

\subsection*{Problem 6: a Cu(100) model slab with semicore-like d charge}

Model Cu(100) by fcc layers with an assumed spacing $d=0.18$ nm. Each atom is assumed to have $n_d=10$ compact $d$-like electrons with $\sigma_d=0.03$ nm and $n_s=1$ $s$-like electron with $\sigma_s=0.07$ nm, all compensated by a point ion. The $d$-like charge is frozen and supplies no states at $E_F$. The $s$-like electron is assumed to move freely in the constant potential $V_m$.
(a) Find $W$ for undistorted layers.
(b) Find the outward displacement $\delta$ of the outermost $s$-like charge for which the model reproduces the compiled (100) work function of Cu, 4.73 eV (Patra 2017).
(c) Compare the direct and the bulk-referenced work functions for $N=4$ to $8$.

\paragraph{Solution.} (a) The fcc geometry gives $A=a^2/2=2d^2$ and $\Omega=2d^3$. By Problem 3 the contributions to the step are
\begin{equation}
D_d=\frac{e^2n_d\sigma_d^2}{2\varepsilon_0\Omega}=6.98\ {\rm eV},\qquad
D_s=\frac{e^2n_s\sigma_s^2}{2\varepsilon_0\Omega}=3.80\ {\rm eV}.
\end{equation}
The compact $d$-like charge gives the larger part. The bulk term follows from $k_F=(3\pi^2n_s/\Omega)^{1/3}$:
\begin{equation}
(E_F-V_m)_{\rm bulk}=\frac{\hbar^2k_F^2}{2m_e}=7.09\ {\rm eV}.
\end{equation}
For undistorted layers the work function is
\begin{equation}
W_0=D_d+D_s-(E_F-V_m)_{\rm bulk}=3.69\ {\rm eV}.
\end{equation}
By Problem 4, omitting the frozen $d$ part from the reference in both calculations leaves $W_0$ unchanged. Omitting it in the slab alone would lower the result by 6.98 eV.

(b) The surface dipole has to supply the difference between the compiled value $W$ and $W_0$:
\begin{equation}
\delta=\frac{\varepsilon_0A}{e^2n_s}\,(W-W_0)=0.00372\ {\rm nm}.
\end{equation}
The positive sign means a displacement toward the vacuum. This length belongs to the model, since it rests on the assumed spacing, widths and free-electron bulk term. As a check, sum the layer potentials of Problem 3 for seven layers, with both outer $s$-like charges displaced outward by $\delta$. Averaging over one period about the central plane gives a step of 11.8 eV. A window centred $3d/10$ away gives 11.8 eV. Subtracting the bulk term returns $W=4.73$ eV.

(c) The charge profile is prescribed and does not respond to the thickness, so $D_N=D_\infty$ in this model. The hard walls of Problem 5 serve for the level count alone. For these five thicknesses $\nu=N-1$, and no subband edge intervenes. With $\delta$ from part (b), the results are:

\begin{center}
\begin{tabular}{cccc}
$N$ & $\Delta_N$ (meV) & $W_N^{\rm dir}$ (eV) & $W_N^{\rm ref}$ (eV)\\ \hline
4 & 37.7 & 4.692 & 4.730\\
5 & −21.2 & 4.751 & 4.730\\
6 & −21.0 & 4.751 & 4.730\\
7 & −1.55 & 4.732 & 4.730\\
8 & 23.7 & 4.706 & 4.730
\end{tabular}
\end{center}

From four to five layers the direct value rises by 58.9 meV, because the slab's Fermi level drops relative to $V_m$. The bulk-referenced value stays constant, since its step is constant in this model. When the surface charge responds to the thickness, the variation $D_N-D_\infty$ is what remains in $W_N^{\rm ref}$.